# Zero-sum rule for steady-state sensitivities in a chlorine global model

## Statement and conventions

I write the balances of $m$ species densities $n=(n_1,\dots,n_m)$ as

$$\frac{dn}{dt}=F(n,k)=\sum_{r=1}^{R}k_r\,g_r(n),\qquad k_r>0 .$$

Here $r$ labels a process, and the vector $g_r(n)$ holds its stoichiometry and density factors. It is continuously differentiable and contains no parameter of the list $k=(k_1,\dots,k_R)$. Feed and pumping are processes in this list like the reactions. One parameter may act in several species balances.

Let $\bar n$ be a steady state with positive densities, $F(\bar n,k)=0$. Its logarithmic sensitivities are

$$S_{ir}=\frac{\partial\ln\bar n_i}{\partial\ln k_r}=\frac{k_r}{\bar n_i}\frac{\partial\bar n_i}{\partial k_r},$$

with all other parameters of the list held fixed. The claim is:

> If the Jacobian $J=\partial F/\partial n$ is invertible at $\bar n$, then $\displaystyle\sum_{r=1}^{R}S_{ir}=0$ for every species $i$.

Invertibility makes the steady state locally unique and lets it move differentiably with the parameters, by the implicit function theorem.

## The chlorine model

I take a uniform chamber with Cl density $n_1$ and Cl$_2$ density $n_2$. The electron density $n_e$, the electron energy distribution and the gas temperature are held fixed, and ions are left out of the chlorine inventory. Five processes act:

- feed of Cl$_2$ at $G$ molecules per volume and time;
- electron-impact dissociation of Cl$_2$ into two atoms, with frequency $\nu_d=k_dn_e$;
- first-order wall recombination, which removes atoms with frequency $\nu_w$ and returns half as many molecules;
- second-order wall recombination, which forms molecules at the volume-averaged rate $k_sn_1^2$;
- pumping of both species with the same frequency $\nu_p$.

The balances are

$$\frac{dn_2}{dt}=G-\nu_dn_2+\tfrac12\nu_wn_1+k_sn_1^2-\nu_pn_2,$$

$$\frac{dn_1}{dt}=2\nu_dn_2-\nu_wn_1-2k_sn_1^2-\nu_pn_1 .$$

The parameter list is $(G,k_d,\nu_w,k_s,\nu_p)$. Since $n_e$ is fixed, a relative change of $k_d$ is the same relative change of $\nu_d$.

Twice the first balance plus the second removes all reactions. At steady state this leaves

$$n_1+2n_2=N,\qquad N=\frac{2G}{\nu_p},$$

so $N$ is the density of chlorine atoms, free and bound. With $n_2=(N-n_1)/2$ the atom balance becomes

$$\nu_d(N-n_1)-(\nu_w+\nu_p)n_1-2k_sn_1^2=0. \tag{1}$$

For $n_1\ge0$ the left side falls strictly with $n_1$. It is positive at $n_1=0$ and negative at $n_1=N$. There is therefore one root between these limits, and it gives both species positive densities. With $a=\nu_d+\nu_w+\nu_p$,

$$\bar n_1=\frac{D-a}{4k_s},\qquad D=\sqrt{a^2+8k_s\nu_dN}=a+4k_s\bar n_1,\qquad \bar n_2=\frac{N-\bar n_1}{2}. \tag{2}$$

In the order $(n_2,n_1)$ the Jacobian is

$$J=\begin{pmatrix}-(\nu_d+\nu_p)&\tfrac12\nu_w+2k_s\bar n_1\\ 2\nu_d&-(\nu_w+\nu_p)-4k_s\bar n_1\end{pmatrix}.$$

In its determinant the products $\nu_d\nu_w$ and $4\nu_dk_s\bar n_1$ cancel, which leaves

$$\det J=\nu_p\,(\nu_d+\nu_w+\nu_p+4k_s\bar n_1)=\nu_pD>0 .$$

The condition of the claim is met for every positive parameter set of this model.

## Derivation A: linear response of the balance

I change one parameter and ask how the steady densities must move to keep the balance at zero.

**Step 1.** Since $J$ is invertible and $F$ is continuously differentiable, the implicit function theorem gives a differentiable steady state $\bar n(k)$ near the chosen parameter set. Along it

$$\sum_{q}k_q\,g_q(\bar n(k))=0 .$$

**Step 2.** I differentiate with respect to $k_r$. The parameter acts directly through its own term and indirectly through the densities:

$$g_r(\bar n)+J\,\frac{\partial\bar n}{\partial k_r}=0 .$$

**Step 3.** Multiplication by $k_r$ turns the direct part into the full contribution of process $r$ to the balance:

$$J\left(k_r\frac{\partial\bar n}{\partial k_r}\right)=-k_r\,g_r(\bar n). \tag{3}$$

**Step 4.** I sum over all processes and define $\sigma=\sum_rk_r\,\partial\bar n/\partial k_r$. Then

$$J\sigma=-\sum_rk_r\,g_r(\bar n)=-F(\bar n,k)=0 .$$

**Step 5.** An invertible matrix sends no vector but zero to zero, so $\sigma=0$. Division of its component $i$ by $\bar n_i>0$ gives

$$\sum_rS_{ir}=\frac{\sigma_i}{\bar n_i}=0 .$$

This completes the derivation. The right sides of (3) are the separate drives exerted by the processes. At steady state these drives add to zero, and the linear response inherits this sum.

**The same steps for chlorine.** I differentiate (1), remembering that $N=2G/\nu_p$ depends on two parameters. The derivative of its left side with respect to $n_1$ is $-D$. The sensitivities of the atom density follow as

$$S_G=\frac{\nu_dN}{\bar n_1D},\qquad S_d=\frac{\nu_d(N-\bar n_1)}{\bar n_1D},\qquad S_w=-\frac{\nu_w}{D},$$

$$S_s=-\frac{2k_s\bar n_1}{D},\qquad S_p=-\frac{\nu_dN}{\bar n_1D}-\frac{\nu_p}{D}.$$

The feed term cancels the first part of the pumping term. What remains is

$$S_G+S_d+S_w+S_s+S_p=\frac{\nu_d(N-\bar n_1)-(\nu_w+\nu_p)\bar n_1-2k_s\bar n_1^2}{\bar n_1D}=0,$$

because the numerator is the left side of (1) at its root.

## Derivation B: a common change of all rates

Now I differentiate no balance. I compare the roots of the balance at two parameter sets that differ by a common factor.

**Step 1.** Let $k^0$ be the chosen parameter set and $\bar n^0$ its steady state. I assume neighbourhoods $V$ of $k^0$ and $U$ of $\bar n^0$ such that each $k$ in $V$ has exactly one steady state in $U$. I call it $\bar n(k)$ and assume that this function is differentiable at $k^0$.

**Step 2.** For any $\lambda>0$, each term of the balance carries one factor $\lambda$ when all parameters are multiplied by $\lambda$:

$$F(n,\lambda k^0)=\sum_r\lambda k_r^0\,g_r(n)=\lambda F(n,k^0).$$

The old densities therefore satisfy the new balance, $F(\bar n^0,\lambda k^0)=0$.

**Step 3.** For $\lambda$ close enough to 1 the set $\lambda k^0$ lies in $V$. Its steady state in $U$ is unique, and $\bar n^0$ is a steady state in $U$. Hence

$$\bar n(\lambda k^0)=\bar n^0 . \tag{4}$$

**Step 4.** The right side of (4) does not depend on $\lambda$. The chain rule at $\lambda=1$ gives

$$0=\left.\frac{d}{d\lambda}\bar n_i(\lambda k^0)\right|_{\lambda=1}=\sum_rk_r^0\,\frac{\partial\bar n_i}{\partial k_r}(k^0).$$

Division by $\bar n_i^0$ gives $\sum_rS_{ir}=0$, which completes the derivation.

**The same steps for chlorine.** I multiply $G,k_d,\nu_w,k_s,\nu_p$ by $\lambda$ in (2). The ratio $N=2G/\nu_p$ stays as it was. The quantities $a$, $D$ and $k_s$ each gain one factor $\lambda$, so $\bar n_1=(D-a)/(4k_s)$ is unchanged, and with it $\bar n_2$. The common factor changes how fast the chamber runs through its chemistry and leaves its resting point in place.

## Numbers for a model chamber

I set $n_e=$ 10¹⁶ m$^{-3}$, $G=$ 3 × 10²¹ m$^{-3}$ s$^{-1}$ and $\nu_p=$ 20 s$^{-1}$. The assumed kinetic parameters are $k_d=$ 10⁻¹⁴ m$^3$ s$^{-1}$, $\nu_w=$ 60 s$^{-1}$ and $k_s=$ 2 × 10⁻¹⁹ m$^3$ s$^{-1}$. The results below belong to this model chamber.

The dissociation frequency is $\nu_d=$ 100 s$^{-1}$ and the chlorine inventory is $N=$ 3.00 × 10²⁰ m$^{-3}$. Equation (2) gives $\bar n_1=$ 1.29 × 10²⁰ m$^{-3}$ and $\bar n_2=$ 8.53 × 10¹⁹ m$^{-3}$.

The molecular sensitivities follow from $\bar n_2=(N-\bar n_1)/2$. For any parameter $k_r$,

$$S_{2r}=\frac{N\,\partial\ln N/\partial\ln k_r-\bar n_1S_{1r}}{N-\bar n_1},$$

where $\partial\ln N/\partial\ln k_r$ is $1$ for $G$, $-1$ for $\nu_p$ and $0$ for the other three.

| Parameter | Process | Sensitivity of Cl | Sensitivity of Cl$_2$ |
|---|---|---|---|
| $G$ | feed | 0.817 | 1.14 |
| $k_d$ | dissociation | 0.465 | −0.353 |
| $\nu_w$ | first-order wall recombination | −0.212 | 0.161 |
| $k_s$ | second-order wall recombination | −0.183 | 0.139 |
| $\nu_p$ | pumping | −0.888 | −1.09 |
| sum | all processes | 0 | 0 |

Each column closes separately. If I leave out the feed row, the atom column adds to −0.817, which is $-S_G$. A list restricted to chemistry and pumping thus misses zero by the feed sensitivity.

## What follows from the rule

**Common errors cancel.** To first order, $\delta\ln\bar n_i=\sum_rS_{ir}\,\delta\ln k_r$. If all parameters carry the same relative error, the sum vanishes.

**Steady densities leave the common scale open.** By Step 2 of derivation B, $\bar n$ solves the balance at $k$ and at $\lambda k$ for every $\lambda>0$. A fit to steady densities, with all parameters free, cannot distinguish these sets. Holding $G$ at a known value removes this common scaling from the allowed variations.

**Faster chemistry and pumping act like a smaller feed.** Suppose I multiply all parameters except $G$ by $\lambda$. Division of the whole balance by $\lambda$ shows that the steady states are those of the original chamber with feed $G/\lambda$. For $\lambda=2$ the atom density of the model chamber becomes 0.555 of its former value.

**The transient has its own sum.** Let $n(t;k)$ start from a fixed initial state that does not depend on $k$. The function $n(\lambda t;k)$ has time derivative $\lambda F(n(\lambda t;k),k)=F(n(\lambda t;k),\lambda k)$ and the same initial value. Uniqueness of the solution gives $n(t;\lambda k)=n(\lambda t;k)$. Differentiation at $\lambda=1$ yields

$$\sum_rk_r\frac{\partial n_i}{\partial k_r}=t\,\frac{dn_i}{dt}. \tag{5}$$

The right side vanishes when the chamber starts at its steady state. For a start from an empty chamber I can follow the inventory $A=n_1+2n_2$. It obeys $dA/dt=2G-\nu_pA$, hence $A=N(1-e^{-\nu_pt})$. Its logarithmic sensitivities add to

$$\frac{t}{A}\frac{dA}{dt}=\frac{\nu_pt}{e^{\nu_pt}-1}.$$

At $t=1/\nu_p=$ 50 ms this is 0.582, and it tends to zero as $t\to\infty$.

## What each route assumes

**Shared premises.** Both routes take every term of the balance to be proportional to one parameter of the list, with no other dependence on the list. Both need positive steady densities, so that the logarithms exist. Neither needs the steady state to be stable.

The first premise decides how I count parameters. The dissociation term contains the product $k_dn_e$. If I listed $k_d$ and $n_e$ as two separate parameters, $S_d$ would enter twice and the sum would be $S_d$ instead of zero. If a term is proportional to $k_r^{b_r}$ with $b_r\ne0$, I take $k_r^{b_r}$ as its rate parameter. Since $\partial\ln\bar n_i/\partial\ln k_r=b_r\,\partial\ln\bar n_i/\partial\ln(k_r^{b_r})$, the rule in terms of the original parameters reads $\sum_rS_{ir}/b_r=0$.

**Derivation A** assumes that $J$ is invertible. This supplies local uniqueness and differentiability, and it also gives each separate sensitivity through (3).

**Derivation B** assumes a locally unique steady state throughout a neighbourhood of $k^0$, and its differentiability at $k^0$. It does not ask for an invertible $J$. The model balance $du/dt=(k_1+k_2)(1-u)^3$ for a scaled density $u$ shows the difference. Its steady state is $\bar u=1$ for all positive parameters, so both sensitivities are zero and B applies. The derivative of the right side with respect to $u$ vanishes at $\bar u$, so A does not apply.

**Uniqueness without differentiability is too little.** I take the model balance

$$\frac{du}{dt}=k_2-k_1(u^3-3u^2+3u)=k_2-k_1\left[1+(u-1)^3\right].$$

For all positive $k_1,k_2$ it has the single real steady state $\bar u=1+(k_2/k_1-1)^{1/3}$, which is positive. With $\rho=k_2/k_1$, the slope between $\rho$ and 1 is $(\bar u-1)/(\rho-1)=(\rho-1)^{-2/3}$, and it grows without bound as $\rho\to1$. At $k_1=k_2$ the sensitivities do not exist, and there is no sum to form. The chlorine model is free of this case, because $\det J=\nu_pD$ is positive for all its positive parameters.